# Thermal Expansion and the Room-Temperature Gap Slope of GaN: test program

```python
"""
Thermal-expansion part of a semiconductor gap slope.
Result under test:
    (dE/dT)_P - (dE/dT)_V = -B * alpha_V * g
E: gap, B: isothermal bulk modulus, alpha_V: volume expansivity,
g = (dE/dP)_T: pressure coefficient of the gap.
A quasi-harmonic model crystal supplies an independent numerical test.
Further tests cover hexagonal strain, a clamped film and carrier density.
Material inputs are rough, GaN-like values. Energies are in eV, lengths
in angstrom, pressures in GPa and temperatures in K unless stated.
"""
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

K_B = const.k / const.e
GPA = 1e9 * 1e-30 / const.e       # one GPa in eV per cubic angstrom
T_ROOM, T_HOT = 300.0, 450.0

# Main estimate
alpha_v, bulk, g_press = 1.4e-5, 200.0, 0.04
thermal_pressure = bulk * alpha_v
volume_coefficient = -bulk * g_press
slope_exp = -bulk * alpha_v * g_press
corners = [slope_exp * (1 + a) * (1 + b) * (1 + c)
           for a, b, c in product((-0.10, 0.10), (-0.05, 0.05),
                                  (-0.05, 0.05))]

# Model crystal: Murnaghan lattice and six Einstein modes per formula unit
V_STATIC, B_STATIC, B_PRIME = 22.8, 205.0, 4.0
GRUNEISEN = 1.05
mode_energy = np.array([0.025, 0.075])
mode_count = np.array([3.0, 3.0])
gap_coupling = np.array([0.040, 0.050])
GAP_STATIC, GAP_VOLUME = 3.6, -8.0


def phonon_energies(volume):
    return mode_energy * (volume / V_STATIC) ** (-GRUNEISEN)


def free_energy(volume, temperature):
    ratio = (V_STATIC / volume) ** B_PRIME
    static = (B_STATIC * GPA * volume / B_PRIME
              * (ratio / (B_PRIME - 1) + 1))
    w = phonon_energies(volume)
    thermal = K_B * temperature * np.log1p(-np.exp(-w / (K_B * temperature)))
    return static + np.sum(mode_count * (w / 2 + thermal))


def pressure(volume, temperature):
    h = 0.01
    return -(free_energy(volume + h, temperature)
             - free_energy(volume - h, temperature)) / (2 * h * GPA)


def equilibrium_volume(temperature, external_pressure=0.0):
    return brentq(lambda v: pressure(v, temperature) - external_pressure,
                  21.5, 24.0, xtol=1e-12, rtol=1e-13)


def model_gap(volume, temperature):
    w = phonon_energies(volume)
    occupation = 1 / np.expm1(w / (K_B * temperature))
    return (GAP_STATIC + GAP_VOLUME * np.log(volume / V_STATIC)
            - np.sum(gap_coupling * (2 * occupation + 1)))


dt, dp, dv = 2.0, 0.1, 0.01
v_room = equilibrium_volume(T_ROOM)
v_plus = equilibrium_volume(T_ROOM + dt)
v_minus = equilibrium_volume(T_ROOM - dt)
model_alpha = np.log(v_plus / v_minus) / (2 * dt)
model_bulk = -v_room * (pressure(v_room + dv, T_ROOM)
                        - pressure(v_room - dv, T_ROOM)) / (2 * dv)
model_g = (model_gap(equilibrium_volume(T_ROOM, dp), T_ROOM)
           - model_gap(equilibrium_volume(T_ROOM, -dp), T_ROOM)) / (2 * dp)
isobaric = (model_gap(v_plus, T_ROOM + dt)
            - model_gap(v_minus, T_ROOM - dt)) / (2 * dt)
isochoric = (model_gap(v_room, T_ROOM + dt)
             - model_gap(v_room, T_ROOM - dt)) / (2 * dt)
model_difference = isobaric - isochoric
model_product = -model_bulk * model_alpha * model_g
assert np.isclose(model_difference, model_product, rtol=2e-4)

pressure_rate = (pressure(v_room, T_ROOM + dt)
                 - pressure(v_room, T_ROOM - dt)) / (2 * dt)
assert np.isclose(pressure_rate, model_bulk * model_alpha, rtol=2e-4)

x_mode = phonon_energies(v_room) / (K_B * T_ROOM)
heat_capacity = np.sum(mode_count * x_mode**2 * np.exp(x_mode)
                       / np.expm1(x_mode)**2)       # in units of k
alpha_gruneisen = (GRUNEISEN * K_B * heat_capacity
                   / (model_bulk * GPA * v_room))
assert np.isclose(model_alpha, alpha_gruneisen, rtol=2e-4)

# Ratio of actual expansion to expansion at the constant 300 K rate
v_cold, v_hot = equilibrium_volume(1.0), equilibrium_volume(T_HOT)
cold_factor = np.log(v_room / v_cold) / (model_alpha * (T_ROOM - 1.0))
hot_factor = np.log(v_hot / v_room) / (model_alpha * (T_HOT - T_ROOM))
alpha_cold = np.log(equilibrium_volume(22.0)
                    / equilibrium_volume(18.0)) / 4.0
assert abs(alpha_cold) < 1e-3 * model_alpha
assert cold_factor < 1 < hot_factor

# Hexagonal crystal: stiffness ratios are scaled to the stated bulk modulus
stiffness = np.array([[370.0, 140.0, 100.0],
                      [140.0, 370.0, 100.0],
                      [100.0, 100.0, 380.0]])
stiffness *= bulk * np.linalg.inv(stiffness).sum()
compliance = np.linalg.inv(stiffness)
chi = compliance @ np.ones(3)
alpha_a, alpha_c, alpha_substrate = 5.5e-6, 3.0e-6, 2.6e-6
expansion = np.array([alpha_a, alpha_a, alpha_c])
assert np.isclose(expansion.sum(), alpha_v)

for d_a, d_c in ((-7.0, -13.0), (-10.0, -4.0), (3.0, -8.0)):
    tensor = np.array([d_a, d_a, d_c])
    g_tensor = tensor @ np.linalg.solve(stiffness, -np.ones(3))
    direct = tensor @ expansion
    formula = (-bulk * alpha_v * g_tensor
               + (d_c - d_a) * (alpha_c - bulk * alpha_v * chi[2]))
    assert np.isclose(direct, formula, rtol=1e-10)
    same_shape = alpha_v * chi / chi.sum()
    assert np.isclose(tensor @ same_shape, -bulk * alpha_v * g_tensor)

# Deformation pair fixed by g and a rough anisotropy D_c - D_a
anisotropy = -6.0
d_a, d_c = np.linalg.solve([[2 * chi[0], chi[2]], [-1.0, 1.0]],
                           [-g_press, anisotropy])
deformation = np.array([d_a, d_a, d_c])
slope_hex = deformation @ expansion
shear_correction = slope_hex - slope_exp

# Film clamped in the plane to a thick substrate, free along its normal
normal_rate = (alpha_c + 2 * stiffness[0, 2] / stiffness[2, 2]
               * (alpha_a - alpha_substrate))


def film_energy(normal_ppm):
    total = np.array([alpha_substrate * 1e6, alpha_substrate * 1e6,
                      normal_ppm])
    elastic = total - expansion * 1e6
    return elastic @ stiffness @ elastic / 2


minimum = minimize_scalar(film_energy, bracket=(0.0, 10.0))
assert np.isclose(minimum.x * 1e-6, normal_rate, rtol=1e-6)
slope_film = deformation @ np.array([alpha_substrate, alpha_substrate,
                                     normal_rate])

# Total slope from the Varshni form with rough parameters
varshni_a, varshni_b = 0.9e-3, 800.0


def varshni_shift(temperature):
    return -varshni_a * temperature**2 / (temperature + varshni_b)


total_slope = (varshni_shift(T_ROOM + 0.1)
               - varshni_shift(T_ROOM - 0.1)) / 0.2
varshni_formula = (-varshni_a * T_ROOM * (T_ROOM + 2 * varshni_b)
                   / (T_ROOM + varshni_b)**2)
assert np.isclose(total_slope, varshni_formula, rtol=1e-6)

# Intrinsic density from charge neutrality and Fermi integrals
gap_ref, mass_e, mass_h = 3.4, 0.2, 1.5


def fermi_integral(eta):
    return quad(lambda u: 2 * u*u / (np.exp(u*u - eta) + 1),
                0, 7, epsabs=0, epsrel=1e-10)[0]


def intrinsic_density(gap, temperature):
    kt = K_B * temperature

    def imbalance(mu):
        electrons = mass_e**1.5 * fermi_integral((mu - gap) / kt)
        holes = mass_h**1.5 * fermi_integral(-mu / kt)
        return np.log(electrons / holes)

    mu = brentq(imbalance, 0.3 * gap, 0.7 * gap, xtol=1e-12)
    scale = (2 * mass_e * const.m_e * const.k * temperature
             / const.hbar**2)**1.5 / (2 * np.pi**2)
    return scale * fermi_integral((mu - gap) / kt) * 1e-6


hot_shift = slope_exp * (T_HOT - T_ROOM)
density_ref = intrinsic_density(gap_ref, T_HOT)
density_shifted = intrinsic_density(gap_ref + hot_shift, T_HOT)
density_factor = np.exp(-hot_shift / (2 * K_B * T_HOT))
assert np.isclose(density_shifted / density_ref, density_factor, rtol=1e-6)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("MAIN ESTIMATE (rough GaN inputs)")
show("volume expansivity", alpha_v, "1/K")
show("bulk modulus", bulk, "GPa")
show("gap pressure coefficient", g_press, "eV/GPa")
show("thermal pressure per kelvin", thermal_pressure * 1e3, "MPa/K")
show("gap change per unit ln V", volume_coefficient, "eV")
show("expansion part of gap slope", slope_exp * 1e3, "meV/K")
show("weakest slope, inputs off by 10,5,5 %", max(corners) * 1e3, "meV/K")
show("strongest slope, same errors", min(corners) * 1e3, "meV/K")
print("MODEL CRYSTAL AT 300 K")
show("static volume per formula unit", V_STATIC, "angstrom^3")
show("Gruneisen parameter", GRUNEISEN)
show("acoustic mode energy", mode_energy[0], "eV")
show("optical mode energy", mode_energy[1], "eV")
show("heat capacity per formula unit", heat_capacity, "k")
show("model volume expansivity", model_alpha, "1/K")
show("model bulk modulus", model_bulk, "GPa")
show("model pressure coefficient", model_g, "eV/GPa")
show("model isobaric slope", isobaric * 1e3, "meV/K", 6)
show("model isochoric slope", isochoric * 1e3, "meV/K", 6)
show("difference of those slopes", model_difference * 1e3, "meV/K", 6)
show("minus B alpha g in model", model_product * 1e3, "meV/K", 6)
print("HEXAGONAL CRYSTAL AND FILM")
show("expansivity along a", alpha_a, "1/K")
show("expansivity along c", alpha_c, "1/K")
show("C13 after scaling", stiffness[0, 2], "GPa")
show("C33 after scaling", stiffness[2, 2], "GPa")
show("compressibility along c", chi[2], "1/GPa")
show("deformation coefficient D_a", d_a, "eV")
show("deformation coefficient D_c", d_c, "eV")
show("shear correction", shear_correction * 1e3, "meV/K")
show("free hexagonal expansion slope", slope_hex * 1e3, "meV/K")
show("silicon substrate expansivity", alpha_substrate, "1/K")
show("clamped film strain rate along c", normal_rate, "1/K")
show("clamped film strain-induced slope", slope_film * 1e3, "meV/K")
print("TOTAL SLOPE AND TEMPERATURE OF USE")
show("Varshni coefficient", varshni_a * 1e3, "meV/K")
show("Varshni temperature", varshni_b, "K")
show("total slope at 300 K", total_slope * 1e3, "meV/K")
show("expansion share of total", 100 * slope_exp / total_slope, "%")
show("remainder after main estimate", (total_slope-slope_exp)*1e3, "meV/K")
show("actual/constant-rate expansion, 1-300 K", cold_factor)
show("actual/constant-rate expansion, 300-450 K", hot_factor)
show("constant-rate gap shift, 300-450 K", hot_shift * 1e3, "meV")
show("shift with model expansion", hot_shift * hot_factor * 1e3, "meV")
show("reference gap for carrier density", gap_ref, "eV")
show("electron mass", mass_e, "electron masses")
show("hole mass", mass_h, "electron masses")
show("n_i at 450 K, reference gap", density_ref, "cm^-3")
show("n_i factor from constant-rate shift", density_factor)
print("checks complete")
```

Printed output:

```
MAIN ESTIMATE (rough GaN inputs)
volume expansivity: 1.4e-05 1/K
bulk modulus: 200 GPa
gap pressure coefficient: 0.04 eV/GPa
thermal pressure per kelvin: 2.8 MPa/K
gap change per unit ln V: -8 eV
expansion part of gap slope: -0.112 meV/K
weakest slope, inputs off by 10,5,5 %: -0.09097 meV/K
strongest slope, same errors: -0.1358 meV/K
MODEL CRYSTAL AT 300 K
static volume per formula unit: 22.8 angstrom^3
Gruneisen parameter: 1.05
acoustic mode energy: 0.025 eV
optical mode energy: 0.075 eV
heat capacity per formula unit: 4.349 k
model volume expansivity: 1.364e-05 1/K
model bulk modulus: 201.2 GPa
model pressure coefficient: 0.04027 eV/GPa
model isobaric slope: -0.428663 meV/K
model isochoric slope: -0.318149 meV/K
difference of those slopes: -0.110514 meV/K
minus B alpha g in model: -0.110514 meV/K
HEXAGONAL CRYSTAL AND FILM
expansivity along a: 5.5e-06 1/K
expansivity along c: 3e-06 1/K
C13 after scaling: 100.1 GPa
C33 after scaling: 380.4 GPa
compressibility along c: 0.001782 1/GPa
deformation coefficient D_a: -5.862 eV
deformation coefficient D_c: -11.86 eV
shear correction: 0.01193 meV/K
free hexagonal expansion slope: -0.1001 meV/K
silicon substrate expansivity: 2.6e-06 1/K
clamped film strain rate along c: 4.526e-06 1/K
clamped film strain-induced slope: -0.08417 meV/K
TOTAL SLOPE AND TEMPERATURE OF USE
Varshni coefficient: 0.9 meV/K
Varshni temperature: 800 K
total slope at 300 K: -0.424 meV/K
expansion share of total: 26.42 %
remainder after main estimate: -0.312 meV/K
actual/constant-rate expansion, 1-300 K: 0.5289
actual/constant-rate expansion, 300-450 K: 1.106
constant-rate gap shift, 300-450 K: -16.8 meV
shift with model expansion: -18.57 meV
reference gap for carrier density: 3.4 eV
electron mass: 0.2 electron masses
hole mass: 1.5 electron masses
n_i at 450 K, reference gap: 1.708 cm^-3
n_i factor from constant-rate shift: 1.242
checks complete
```
